# Leapfrog of tetrahedral $\mathrm{C}_{28}$

**Setup.** Parent $P$: $T_d$ $\mathrm{C}_{28}$, with $v$ = 28 vertices and $e=3v/2$ = 42 edges. Its leapfrog $L$ has one atom per pair (edge, adjacent face), so $n=2e$ = 84. Bonds join the two atoms of each edge, and atoms on consecutive edges of one face.

Edge orbits of $P$:

- 12 edges from the atoms on $C_3$ axes, each lying in one mirror;
- 6 edges centred on $C_2$ axes, each lying in one mirror and crossing another at right angles;
- 24 general edges.

Each of the 6 mirrors therefore contains 3 edges and is crossed by 1 fixed edge.

$\Gamma_\sigma$: unsigned edges. $\Gamma_\parallel$, $\Gamma_\perp$: surface-tangent arrows along and across edges.

| | $E$ | $8C_3$ | $3C_2$ | $6S_4$ | $6\sigma_d$ |
|---|---|---|---|---|---|
| $\Gamma_\sigma$ | 42 | 0 | 2 | 0 | 4 |
| $\Gamma_\parallel$ | 42 | 0 | −2 | 0 | 2 |
| $\Gamma_\perp$ | 42 | 0 | −2 | 0 | −2 |

## Wrong attempt

1. Each edge carries two atoms: take their sum and difference.
2. Sums span $\Gamma_\sigma(e,P)$.
3. Differences are arrows along the edges, spanning $\Gamma_\parallel(e,P)$.
4. Wrong answer: $\Gamma_\sigma(\text{atoms},L)=5A_1+2A_2+7E+9T_1$ + 12 $T_2$.

## Symptom

The wrong $\sigma_d$ character is $4+2=6$: six atoms on each mirror. But a mirror fixes an atom when it fixes both its edge and its face. An edge in the mirror has its faces swapped; the edge crossing it keeps both. Count: 2 atoms.

## Faulty line

Line 3. The two atoms lie on opposite sides of the parent edge, so their difference points across it.

## Mended derivation

$$\Gamma_\sigma(\text{atoms},L)=\Gamma_\sigma(e,P)+\Gamma_\perp(e,P)$$

- $\Gamma_\sigma(e,P)=3A_1+A_2+4E+4T_1+6T_2$
- $\Gamma_\perp(e,P)=A_1+2A_2+3E+6T_1+5T_2$

**Filled shell.** Hückel model: equal bonds, one π electron per atom, energy $\alpha+x\beta$, $\beta<0$, $x$ an eigenvalue of the adjacency matrix $A$. Bonding means $x>0$. Let $P$ be any fullerene.

- Pair-symmetric $w$: $w^TAw=\sum_{\text{vertices of }P}(w_1+w_2+w_3)^2\ge0$.
- Pair-antisymmetric $u$, signs taken anticlockwise about each vertex: $u^TAu=-\sum(u_1+u_2+u_3)^2\le0$. Hence at most $e$ bonding orbitals.
- Suppose a symmetric $w$ has no bonding component. Then $w^TAw=0$ and $Aw=0$, so any three consecutive edges of a face sum to zero. Round a pentagon this forces $w=0$. The vertex sums then make the edges leaving it zero; each neighbouring face has three consecutive zeros, hence all zeros. This spreads over the cage: $w=0$.

Projection onto the bonding space is thus one-to-one on the $e$ symmetric combinations and commutes with the group. Exactly $e$ bonding orbitals span $\Gamma_\sigma(e,P)$, and $n=2e$ electrons fill them: closed shell.

Fullerene parents have $v$ = 20 + $2k$, $k\ne1$ (Grünbaum–Motzkin), so $n=3v$ = 60 + $6k$ with $k=0,2,3,\dots$ Here $k=4$; diagonalising $A$ gives a gap of 0.696 $|\beta|$.

## Size of the error

$$\Gamma_\parallel-\Gamma_\perp=A_1+T_2-A_2-T_1$$

The slip puts 4 extra atoms on each mirror. It mislabels 4 of the 42 orbitals left empty, $A_1+T_2$ replacing $A_2+T_1$. The filled shell keeps its labels, since it uses $\Gamma_\sigma(e,P)$ alone.